\section*{Fixed Displacement for Multilayer Capacitors: Charge-Voltage Curves and Series Differential Capacitance}

\section{Definitions and conventions}

A plane capacitor contains layers $i=1,\dots,N$ of thickness $d_i$, stacked along $x$. The positive electrode is on the left and carries free charge $Q$ per area. With $E_i$ the field along $+x$ in layer $i$, the voltage is
\begin{equation}
V=\sum_i d_iE_i .
\label{voltage}
\end{equation}
The algebra uses atomic units with $\varepsilon_0=1/(4\pi)$, and
\begin{equation}
D=\varepsilon_0E+P ,
\label{convention}
\end{equation}
where $P$ is the polarization. In this convention $D$ is a free charge per area. Another convention writes $D_G=E+4\pi P$, so that $D_G=4\pi D$. The factor matters when a value is entered: the charge found below, $4.968\times10^{-4}\,e/\mathrm{bohr}^2$, corresponds to $D_G=6.242\times10^{-3}$ atomic units. Numbers are otherwise in nm, V, MV/cm, $\mu$C/cm$^2$ and $\mu$F/cm$^2$.

Each layer has a local, single-valued, differentiable law $D_i(E)$ with
\begin{equation}
D_i'(E)\ge a_i>0 .
\label{slope}
\end{equation}
Strict monotonicity alone would not suffice. A law that saturates completely cannot reach a large $D$, and at a point of zero slope the inverse differential capacitance diverges. Condition (\ref{slope}) excludes both, as well as negative slopes; the requirement of a single-valued law excludes hysteresis.

\section{What the fixed-displacement setting computes}

Some electronic-structure programs can hold either the field $E$ or the displacement $D$ fixed in a periodic insulating cell. Let $y$ denote the electronic and ionic variables, $W(y)$ the energy of the cell without macroscopic field energy, and $\Omega$ its fixed volume. At fixed $D$ one makes
\begin{equation}
U(D,y)=W(y)+\frac{\Omega}{2\varepsilon_0}\,[D-P(y)]^2
\end{equation}
stationary in $y$. Along the solution $y(D)$ the derivative $\partial U/\partial y$ vanishes, so that only the explicit dependence on $D$ contributes:
\begin{equation}
\frac{dU}{dD}=\frac{\Omega}{\varepsilon_0}(D-P)=\Omega E,\qquad
\frac{d^2U}{dD^2}=\Omega\frac{dE}{dD}.
\label{energyslope}
\end{equation}
The output is thus the inverse law $E_i(D)$, and a convex $U(D)$ means a monotonic layer. The polarization must be followed continuously from a chosen reference state, because in a periodic crystal it is defined only up to a quantum.

The ions have to be treated as the capacitor experiences them. Frozen ions give the electronic response; relaxed ions give the static response needed for slow charging. In-plane lattice constants should be those imposed by the stack. If the thickness also changes with $D$, the voltage $v_i(D)=d_i(D)E_i(D)$ replaces $d_iE_i(D)$ in the sums below, and its full derivative enters the capacitance. Equation (\ref{energyslope}) and the example keep the thickness fixed.

\section{Why the layers share one displacement}

Between the electrodes Gauss's law reads $dD/dx=\rho_{\rm free}$. Without free charge in the layers or at their interfaces, $D$ is independent of $x$. At the left electrode it equals $Q$, hence
\begin{equation}
D_i(E_i)=D=Q\qquad\text{for every }i .
\label{common}
\end{equation}

The same result follows from energy. At fixed voltage the fields minimize the coenergy per area
\begin{equation}
G=\sum_i d_i\int_0^{E_i}D_i(E)\,dE
\end{equation}
under the constraint (\ref{voltage}). With a multiplier $\mu$, setting the derivative of $G-\mu(\sum_i d_iE_i-V)$ with respect to $E_i$ to zero gives $d_i[D_i(E_i)-\mu]=0$. All displacements equal $\mu$. Since $\partial^2G/\partial E_i^2=d_iD_i'>0$ and mixed derivatives vanish, $G$ is strictly convex and this stationary point is its unique minimum.

This explains the usefulness of the setting. Layers in series share $D$, not $E$. Tables of $E_i(D)$ can be added at equal $D$, whereas tables at equal $E$ must first be inverted.

\section{Bisection with brackets known in advance}

By (\ref{slope}), each $D_i$ increases without bound in both directions, so its inverse exists for every $D$ and increases. The function
\begin{equation}
F(D)=\sum_i d_iE_i(D)-V
\end{equation}
is therefore continuous, strictly increasing and unbounded on both sides. It has one root $D_*$.

Let $d=\sum_i d_i$ and $\bar E=V/d$. Define
\begin{equation}
D_-=\min_iD_i(\bar E),\qquad D_+=\max_iD_i(\bar E).
\label{outer}
\end{equation}
At $D_-$ one has $D_-\le D_i(\bar E)$ for every layer, hence $E_i(D_-)\le\bar E$ and $F(D_-)\le d\bar E-V=0$. At $D_+$ the inequalities reverse and $F(D_+)\ge0$. The root lies in $[D_-,D_+]$ for either sign of $V$. Each outer step evaluates $F$ at the midpoint and keeps the half in which the sign changes.

If the laws are given as $D_i(E)$, an inner bisection finds $E_i(D)$. For $D\ge D_i(\bar E)$,
\begin{equation}
D-D_i(\bar E)=\int_{\bar E}^{E_i(D)}D_i'(E)\,dE
\ge a_i[E_i(D)-\bar E].
\end{equation}
Thus $E_i(D)$ lies between $\bar E$ and $\bar E+[D-D_i(\bar E)]/a_i$. For smaller $D$ the same argument with the limits exchanged gives the same two endpoints in reverse order. Data computed at fixed $D$ need no inner bisection.

\subsection{How precise the fields must be}

Let $L=D_+-D_-$, and suppose each computed layer field has error at most $\eta_i$. The error in $F$ is then at most $\sum_i d_i\eta_i$. A wrong sign can occur only where $|F|$ is no larger than this. If $C_{\max}$ is the largest differential capacitance in the initial bracket, then $F'=1/C\ge1/C_{\max}$ there, so such a point lies within
\begin{equation}
\delta=C_{\max}\sum_i d_i\eta_i
\label{delta}
\end{equation}
of $D_*$. A wrong decision can leave the root outside the retained interval by at most $\delta$. Later decisions preserve this statement, since a lower endpoint is never set above $D_*+\delta$, nor an upper one below $D_*-\delta$. After $n$ halvings the final midpoint $D_n$ obeys
\begin{equation}
|D_n-D_*|\le \frac{L}{2^{n+1}}+\delta .
\label{error}
\end{equation}
For an inner bisection with $k$ halvings, the initial inner interval is at most $L/a_i$ long, because both $D$ and $D_i(\bar E)$ lie in the outer bracket. Hence $\eta_i\le L/(a_i2^{k+1})$, apart from rounding.

Once the first term of (\ref{error}) is smaller than $\delta$, further halvings do not repair inaccurate layer data. The electronic-structure calculation then limits the result.

\section{Addition of differential inverse capacitances}

At the solution, $V(D)=\sum_i d_iE_i(D)$. Differentiating $D_i(E_i(D))=D$ gives $D_i'(E_i)\,dE_i/dD=1$. Therefore
\begin{equation}
\frac1C=\frac{dV}{dQ}=\sum_i\frac{d_i}{D_i'(E_i)}
=\sum_i\frac1{c_i},\qquad c_i=\frac{D_i'(E_i)}{d_i}.
\label{sum}
\end{equation}
Every slope is taken at that layer's solved field. Static capacitances obey a separate rule, $V/Q=\sum_i d_iE_i/Q$, obtained by dividing the voltage by the charge. The two rules coincide for linear layers through the origin, where $D_i'=D_i/E_i$.

Fixed charge at interfaces changes (\ref{common}) to $D_i(E_i)=Q+s_i$, where $s_i$ is the sheet charge between the left electrode and layer $i$. Because $s_i$ is constant, $dD_i=dQ$ and (\ref{sum}) survives at the shifted fields. If the sheets follow the voltage, differentiation of (\ref{voltage}) gives
\begin{align}
1&=\sum_i\frac1{c_i}\left(\frac{dQ}{dV}+\frac{ds_i}{dV}\right),\\
\frac{dQ}{dV}&=C\left(1-\sum_i\frac1{c_i}\frac{ds_i}{dV}\right),
\label{responding}
\end{align}
with $C$ the layer sum. The simple rule then generally fails.

\section{A three-layer memory capacitor}

The model law is
\begin{equation}
D=\varepsilon_0\kappa E+\frac{P_s}{2}\left[
\tanh\frac{E-E_t}{w}+\tanh\frac{E+E_t}{w}\right].
\label{model}
\end{equation}
Here $\kappa$ is the linear relative permittivity, $P_s$ the saturation polarization, $E_t$ an onset field and $w$ its width. The slope bound is $a_i=\varepsilon_0\kappa_i$. Rough parameters are
\begin{center}
\begin{tabular}{lccccc}
Layer & $d$ & $\kappa$ & $P_s$ & $E_t$ & $w$\\
1, zirconia-like & 2.5 & 28 & 3 & 1.2 & 0.6\\
2, alumina-like & 0.5 & 9 & 0 & -- & --\\
3, hafnia-zirconia-like & 2.5 & 25 & 3 & 0 & 1.2
\end{tabular}
\end{center}
in the units given above.

At $V=0.55$ V the mean field is $0.55\,\mathrm V/5.5\,\mathrm{nm}=1.00$ MV/cm. The three laws give $D_i(\bar E)=3.495$, $0.797$ and $4.260$, so the charge must lie between $0.797$ and $4.260\,\mu$C/cm$^2$. After 10 halvings the error is $6.8\times10^{-4}$, below the bound $1.69\times10^{-3}\,\mu$C/cm$^2$. The bound guarantees $10^{-6}\,\mu$C/cm$^2$ after 21 halvings.

The solution is $Q=2.842\,\mu$C/cm$^2$, with fields $0.856$, $3.567$ and $0.631$ MV/cm. In these units $\varepsilon_0=0.08854\,\mu$C/cm$^2$ per MV/cm. For layer 1,
\begin{align}
D_1&=0.08854(28)(0.856)\notag\\
&\quad+1.5[\tanh(-0.573)+\tanh(3.427)]\notag\\
&=2.122+0.720=2.842\ \mu\mathrm{C/cm^2}.
\end{align}
The linear layer gives $0.08854(9)(3.567)=2.842$, and layer 3 gives $1.396+1.446=2.842$. The voltages are $0.2140+0.1783+0.1577=0.5500$ V. Direct minimization of $G$, without imposing a common $D$, gives the first two voltage shares to within $4.5\times10^{-9}$ of the total voltage.

The differential permittivities at the solved fields are $48.8$, $9.0$ and $46.7$. Their inverse capacitances add as
\begin{equation}
0.05788+0.06274+0.06049=0.1811\ \mathrm{cm^2/\mu F},
\end{equation}
so $C=5.52\,\mu$F/cm$^2$. The numerical slope of the solved charge curve has the same value. At seven voltages from 0.1 to 1.0 V the largest relative difference between this slope and the layer sum is $2.2\times10^{-11}$.

\subsection{Shortcuts and limits}

Using zero-field slopes gives $4.90\,\mu$F/cm$^2$, 11.2\% below the operating value. Using all slopes at the mean field gives $5.37\,\mu$F/cm$^2$, 2.7\% below it. At 1 MV/cm the differential permittivities of layers 1 and 3 would be about 53 and 40. The first is too large and the second too small; the second error dominates the sum.

As $V\to0$ the zero-field value becomes correct. In the formal high-field limit the hyperbolic functions saturate and $D_i'\to\varepsilon_0\kappa_i$. Then
\begin{equation}
C_\infty=\frac{\varepsilon_0}{2.5/28+0.5/9+2.5/25\ \mathrm{nm}}
\simeq3.6\ \mu\mathrm{F/cm^2}.
\end{equation}
This limit explains the eventual fall of the model curve, but assumes fields a real film need not survive.

\subsection{Why the capacitance has a maximum}

On a 5 mV voltage grid between 0 and 1.2 V, the largest capacitance is $5.55\,\mu$F/cm$^2$, at 0.64 V. To find its cause, differentiate (\ref{sum}) once more, using $dE_i/dD=1/D_i'$:
\begin{equation}
\frac{d}{dD}\frac1C=-\sum_i d_i\frac{D_i''}{(D_i')^3}.
\label{curvature}
\end{equation}
Layer 2 contributes nothing. Layer 3 has $D_3''<0$ for positive field, so it lowers $C$ as charge increases. Layer 1 must have $D_1''>0$ at the maximum to cancel it. From (\ref{model}),
\begin{align}
D_1''&=-\frac{P_s}{w^2}\left(\operatorname{sech}^2u\tanh u
+\operatorname{sech}^2v\tanh v\right),\\
u&=(E_1-E_t)/w,\qquad v=(E_1+E_t)/w .
\end{align}
For $E_1\ge E_t$ this is negative. The maximum consequently occurs before layer 1 reaches its onset field. If $P_s$ of layer 1 is set to zero with the other parameters held fixed, (\ref{curvature}) is positive for $V>0$; the numerical test then finds a monotonic fall throughout the same range.

The static ratio has a different maximum. Since
\begin{equation}
\frac{d}{dV}\frac QV=\frac1V\left(C-\frac QV\right),
\end{equation}
it is stationary where $C=Q/V$. At 0.85 V the two values are 5.39 and 5.29, while at 1.00 V they are 5.13 and 5.29. The crossing lies between these voltages. A reported capacitance must therefore say whether it is differential or static.

\section{Effects outside the ideal stack}

\subsection{Electrodes and interface charge}

A metal does not screen at a mathematical plane. For a free-electron metal of density $n$ and Fermi energy $E_F$, lowering the electrons' potential energy locally by $\phi$ gives $n(\phi)=n(1+\phi/E_F)^{3/2}$. To first order the density change is $3n\phi/(2E_F)$, and Poisson's equation becomes
\begin{equation}
\phi''=\frac{6\pi n}{E_F}\phi=\frac{\phi}{\lambda^2},
\qquad \lambda=\left(\frac{E_F}{6\pi n}\right)^{1/2}.
\end{equation}
The decaying solution has a surface drop $\lambda Q/\varepsilon_0$. Two identical electrodes therefore act as a linear layer of thickness $2\lambda$ and $\kappa=1$.

For $n=5\times10^{22}$ cm$^{-3}$, $\lambda=0.060$ nm. Solving the stack again at 0.55 V with this extra layer lowers $Q$ by 42\%. Its inverse capacitance, about $0.136$ cm$^2/\mu$F, is comparable with the dielectric sum of $0.181$. At the original charge, the surface drop at the negative electrode, computed from the nonlinear density law, agrees with the linear estimate within the tested limit of 5\%. This checks the linearization, not the free-electron model: bound-electron screening and penetration of electron states into the dielectric are left out.

This effect decides how layer data may be combined. Bulk fixed-displacement calculations contain no electrode drop, so it must be added, preferably from a calculation of the metal-insulator interface. If $\kappa$ was fitted to a complete thin capacitor, some electrode contribution is already included and adding it again would count it twice.

A fixed positive sheet of $10^{12}\,e$/cm$^2$, or $0.160\,\mu$C/cm$^2$, between layers 1 and 2 lowers $Q$ by 3.8\%. The first-order estimate is
\begin{equation}
\Delta Q=-5.52(0.160)(0.0627+0.0605)\simeq-0.109\ \mu\mathrm{C/cm^2}.
\end{equation}
If instead the sheet grows by $10^{12}\,e$/cm$^2$ per volt, $dQ/dV$ is 2.0\% below the layer sum, as (\ref{responding}) predicts.

\subsection{Hysteresis, temperature and field limits}

Moving the onset of layer 1 by $-0.2$ or $+0.2$ MV/cm changes $Q$ by $+4.4\%$ or $-3.7\%$. This shows the sensitivity to the onset of layer 1. It is not a full estimate of hysteresis: the shift is assumed, and a similar shift between branches of layer 3 would change $Q$ by a comparable amount. An assumed increase of each $\kappa$ by $3\times10^{-4}$ per K over 60 K raises $Q$ by 1.35\%, with $P_s$, $E_t$ and $w$ held fixed.

For assumed breakdown fields of 4, 10 and 4 MV/cm, the layer fields at 0.55 V are 21\%, 36\% and 16\% of those values. At 1.0 V the middle layer reaches 66\%. The mean field would hide this concentration.

\subsection{Tunnelling}

Electrons enter from the negative electrode. Summing two spin states over wave vector, with $v_xdk_x=dE_x$ and $d^2k_\perp=2\pi dE_\perp$, gives the prefactor $2(2\pi)/(2\pi)^3=1/(2\pi^2)$. Integration of the difference of Fermi functions over $E_\perp$ yields
\begin{equation}
J=\frac{k_BT}{2\pi^2}\int dE_x\,\mathcal T(E_x)
\ln\frac{1+e^{-E_x/k_BT}}{1+e^{-(E_x+V)/k_BT}},
\end{equation}
with energy measured from the emitter's Fermi level. The WKB transmission is
\begin{equation}
\mathcal T=\exp\left[-2\int\sqrt{2m[B(x)-E_x]_+}\,dx\right],
\end{equation}
where $B$ is the barrier tilted by the solved fields and $[\,]_+$ keeps positive values.

With barriers of 1.8, 2.8 and 1.8 eV, mass $0.3m_e$ and $T=358$ K, $J=1.3\times10^{-9}$ A/cm$^2$. Over 64 ms at this rate the loss is about $3\times10^{-5}$ of $Q$. A transfer-matrix calculation at the emitter's Fermi level gives 3.8 times the WKB transmission. The formula also lets the transmission depend on $E_x$ alone. If in-plane momentum is conserved between a metal of mass $m_e$ and the lighter barrier mass, in-plane motion raises the effective barrier and lowers the WKB current to roughly 0.3 of the value given. The inputs enter through an exponential: at a given energy, higher barriers lower the WKB transmission, and multiplying the barrier mass by a factor $r$ multiplies the exponent by $\sqrt r$. The value illustrates the calculation for the assumed barriers and mass; it does not predict the leakage of a real film. Trap-assisted leakage is not included.

\section{Relation to real capacitors}

Zirconia/alumina/zirconia DRAM capacitors have total thicknesses of roughly 5--6 nm and operate at roughly half a volt across the dielectric. The example matches them in thickness and voltage, but not in all material parameters. Its zero-field permittivity of 53 in layer 3 is high compared with roughly 40 for tetragonal zirconia. The onset field and $P_s$ of layer 1 are low for field-induced polarization in zirconia; they were chosen to put the nonlinearity within the voltage range. Among the effects on charge estimated here, ideal electrodes are the largest omission, a 42\% charge reduction in the free-electron estimate. Real storage electrodes are also often pillars or cylinders. There $rD(r)$, rather than $D$, is constant: for a rough inner radius of 15 nm, $D$ falls by $5.5/20.5$, or 27\%, across this stack. The unknown should then be charge per length, with $E_i(D(r))$ integrated over radius. A 0.5 nm layer is also too thin for a bulk permittivity to be assured.

\section{Choosing the setting and its values}

For a plane stack without free interface charge, hold $D$ fixed and use the same $D$ values for all layers. Extend the grid until $\sum_i d_iE_i(D)$ passes the largest required voltage. Fixed-field data are equally valid for monotonic layers, but need the inner inversion. If $U(D)$ is not convex, the bracket proof no longer applies and a uniform layer may be unstable; an interpolation that forces monotonicity would conceal this.

The field tolerance follows from (\ref{delta}). In the example an error of 0.01 MV/cm with the same sign in every layer changes the voltage by $5.5$ mV. Multiplication by $C=5.52\,\mu$F/cm$^2$ gives $0.030\,\mu$C/cm$^2$, about 1\% of $Q$.

Capacitance needs $dE_i/dD$ and is more sensitive to noise. For a central difference with step $h$, field errors up to $\eta$ contribute at most $\eta/h$. If $|E_i'''(D)|\le M$ nearby, the truncation error is at most $Mh^2/6$. Minimizing the sum of bounds gives
\begin{equation}
-\frac{\eta}{h^2}+\frac{Mh}{3}=0,\qquad
h=\left(\frac{3\eta}{M}\right)^{1/3}.
\end{equation}
A smaller step amplifies noise; a larger one smooths the nonlinear response. Tighten the convergence of the fields before reducing $h$, and evaluate the derivatives at the solved $D$. The numerical output lists charge and capacitance at seven voltages.

\section*{Computed results}
\begin{verbatim}
INPUTS, layers 1 2 3 (rough model values)
thickness d (nm): 2.5 0.5 2.5
linear kappa: 28 9 25
saturation P (uC/cm2): 3.0 0.0 3.0
onset Et (MV/cm): 1.2 0.0 0.0
width w (MV/cm; unused in layer 2): 0.6 1.0 1.2
zero-field kappa: 31.99 9.00 53.24
OPERATING POINT
voltage (V): 0.55
mean field (MV/cm): 1.0000
D_i at mean field (uC/cm2): 3.4949 0.7969 4.2603
bracket length (uC/cm2): 3.4635
charge Q (uC/cm2): 2.842144
charge Q (e/bohr^2): 4.967501e-04
error, bound after 5 halvings (uC/cm2): 4.30e-02 5.41e-02
error, bound after 10 halvings (uC/cm2): 6.78e-04 1.69e-03
error, bound after 20 halvings (uC/cm2): 5.20e-07 1.65e-06
halvings for 1e-6 uC/cm2: 21
fields E_i (MV/cm): 0.8560 3.5666 0.6307
layer voltages (V): 0.2140 0.1783 0.1577
differential kappa_i: 48.78 9.00 46.68
c_i (uF/cm2): 17.2772 15.9375 16.5309
1/c_i (cm2/uF): 0.05788 0.06274 0.06049
sum of 1/c_i (cm2/uF): 0.18112
C from sum (uF/cm2): 5.521273
C from slope of Q(V) (uF/cm2): 5.521273
static Q/V (uF/cm2): 5.1675
C with zero-bias slopes (uF/cm2): 4.9008 -11.24 %
C with mean-field slopes (uF/cm2): 5.3747 -2.65 %
CURVE: V (V), Q (uC/cm2), C, Q/V (uF/cm2)
0.10 0.4912 4.9348 4.9122
0.20 0.9891 5.0333 4.9456
0.40 2.0257 5.3428 5.0644
0.55 2.8421 5.5213 5.1675
0.70 3.6739 5.5398 5.2485
0.85 4.4958 5.3938 5.2891
1.00 5.2864 5.1336 5.2864
largest relative sum-rule gap: 2.2e-11
coenergy check, voltage-share gap: 4.5e-09
C maximum: V (V), C (uF/cm2): 0.640 5.5538
NEGLECTED EFFECTS at the operating point (rough)
electrode density (cm^-3): 5e+22
screening length (nm): 0.0604
Q change, two screened electrodes: -42.37 %
sheet 1e12 e/cm2 (uC/cm2), Q change: 0.1602 -3.83 %
sheet 1e12 e/cm2 per V, dQ/dV off sum: -1.98 %
onset -/+ 0.2 MV/cm, Q change: +4.39 % -3.71 %
kappa 3e-04/K, 60 K warmer, Q change: +1.35 %
assumed breakdown fields (MV/cm): 4 10 4
field/breakdown at 0.55 V: 0.21 0.36 0.16
field/breakdown at 1.00 V: 0.34 0.66 0.33
barriers (eV), mass (m_e), T (K): 1.8 2.8 1.8 0.3 358.0
tunnel current (A/cm2): 1.3e-09
charge fraction lost in 64 ms: 3.0e-05
transfer-matrix/WKB transmission: 3.83
\end{verbatim}
